# Where an inverse-cube adatom repulsion equals the thermal energy

## Problem

Two adatoms on a flat metal surface repel each other with the pair energy

\[
U(r)=\frac{A}{r^{3}},\qquad A=0.10\ \text{eV nm}^3,
\]

where \(r\) is their lateral separation and \(U\to0\) as \(r\to\infty\).

(a) At what separation does \(U\) equal the thermal energy at 300 K?

(b) What does this equality say about where the adatoms are found?

(c) How does the answer change with \(A\) and \(T\), and with the main effects that the inverse-cube law leaves out?

(d) Can the same length be used for a layer of many adatoms?

"Thermal energy" means \(kT\), with \(k\) the Boltzmann constant. \(U\) belongs to one isolated pair and is counted once, not once for each adatom.

## Solution

### (a) The crossing

The thermal energy at 300 K is \(kT=0.02585\) eV. Call the required separation \(r^*\). Setting the two energies equal gives

\[
\frac{A}{r^{*3}}=kT .
\]

Multiply by \(r^{*3}\), divide by \(kT\), and take the cube root:

\[
r^{*3}=\frac{A}{kT},\qquad
r^*=\left(\frac{A}{kT}\right)^{1/3}.
\]

The unit of \(A/kT\) is eV nm³/eV = nm³, so the cube root is a length. With the numbers,

\[
r^*=\left(\frac{0.10}{0.02585}\right)^{1/3}\text{nm}
=(3.868)^{1/3}\ \text{nm}=1.57\ \text{nm}.
\]

This is about 1.6 nm, or 16 Å. There is no second crossing, because

\[
\frac{dU}{dr}=-\frac{3A}{r^4}<0
\]

at every positive \(r\): the energy falls steadily as the adatoms separate. At the rounded distance of 1.6 nm the energy is \(0.10/1.6^3=0.0244\) eV, which is \(0.944\,kT\). Rounding the distance upward by 2% has lowered the energy by about 6%, as the third power requires.

The repulsion does not stop at \(r^*\). At 1.0 nm it is \(3.87\,kT\), at 2.0 nm \(0.484\,kT\), and at 3.0 nm \(0.143\,kT\). The crossing marks a comparison of energies, not an edge.

The choice of \(kT\) is a convention. If \(3kT/2\) were used instead, \(r^*\) would be divided by \((3/2)^{1/3}=1.145\), giving 1.37 nm.

### (b) What the equality means

Suppose the adatoms can hop, so that they reach thermal equilibrium, and that all surface sites bind a single adatom equally well. Compare two arrangements of a pair: one with separation \(r\), the other with the adatoms far apart. The first costs an energy \(U(r)\), which must come from the surroundings.

Let \(W(E)\) be the number of states of the surroundings at energy \(E\). All states of the whole system at the same total energy are equally likely, so the relative weight of the close arrangement is \(W(E-U)/W(E)\). For large surroundings, \(\ln W\) can be expanded to first order in \(U\):

\[
\ln W(E-U)-\ln W(E)\approx-U\frac{d\ln W}{dE}=-\frac{U}{kT}.
\]

The last equality is the definition of temperature. Hence

\[
\frac{W(E-U)}{W(E)}\approx e^{-U/kT}.
\]

At \(r^*\) the exponent is \(-1\), and a specified pair of sites is occupied with weight \(e^{-1}=0.368\) relative to a distant pair.

A countable example shows the same thing. Let the surroundings be \(N=100\,000\) equal oscillators sharing \(n\) quanta, each quantum of energy \(\varepsilon=0.05\,kT\). The number of ways to share them is

\[
W_n=\frac{(n+N-1)!}{n!\,(N-1)!}.
\]

Removing one quantum changes this number by the factor

\[
\frac{W_{n-1}}{W_n}=\frac{n}{n+N-1}\approx\frac{n}{n+N}.
\]

The mean number of quanta per oscillator at temperature \(T\) is \(n/N=1/(e^{\varepsilon/kT}-1)\). Therefore \((n+N)/n=1+N/n=e^{\varepsilon/kT}\), and each quantum removed costs a factor \(e^{-0.05}\). An energy \(U=kT\) takes 20 quanta, with total factor \(e^{-20\times0.05}=e^{-1}\). Direct counting with these values gives 0.368.

So adatoms at \(r^*\) are neither forbidden to each other nor indifferent. Well inside \(r^*\), close pairs are strongly suppressed. Well outside, \(e^{-U/kT}\approx1-U/kT\), and the repulsion makes a small correction to a random arrangement. The weight refers to one specified pair of sites. On average, the number of sites in a ring of fixed width grows in proportion to its radius, so the probability of finding some neighbour in that ring also contains this geometrical factor.

The slope of \(U\) matters for hopping. If one adatom moves straight outward by a site spacing of 0.28 nm, from 1.57 to 1.85 nm, the energy falls from \(kT\) to \((1.57/1.85)^3kT=0.61\,kT\). The gain is \(0.39\,kT\). In equilibrium the outer position is occupied \(e^{0.39}\approx1.5\) times as often as the inner one, while equal numbers of hops go each way between them. The chance per unit time of hopping outward, when the adatom is at the inner position, is therefore about 1.5 times the chance of hopping back when it is at the outer one. The motion is biased, but still largely random.

### (c) Sensitivity to the inputs

Take the logarithm of the formula for \(r^*\):

\[
\ln r^*=\tfrac13\left(\ln A-\ln k-\ln T\right).
\]

For small changes this gives

\[
\frac{\delta r^*}{r^*}=\frac13\left(\frac{\delta A}{A}-\frac{\delta T}{T}\right).
\]

An error of 3% in \(A\) moves the crossing by 1%. For larger changes the cube root itself should be used. At fixed temperature, lowering \(A\) by 20% gives 1.46 nm and raising it by 20% gives 1.67 nm. At fixed \(A\), cooling to 100 K multiplies \(r^*\) by \(3^{1/3}=1.44\) and gives 2.26 nm. That last number describes an equilibrium arrangement only if the adatoms still hop during the time of observation.

### Where the inverse cube comes from

To judge the neglected effects, a model of the repulsion is needed. Let each adatom carry a charge \(qe\) at height \(d\) above the image plane of a perfect conductor. The conductor's response is represented by a charge \(-qe\) at depth \(d\). Define

\[
K=\frac{e^2}{4\pi\varepsilon_0}=1.4400\ \text{eV nm},\qquad p=qd,
\]

so \(q\) is a pure number and \(p\) is a dipole moment in e nm.

Hold one adatom still and bring the other in from infinity at constant height. At separation \(x\), the moving charge is repelled by the fixed charge with lateral force \(Kq^2/x^2\). It is attracted by the fixed adatom's image, at distance \(\sqrt{x^2+4d^2}\). The lateral part of that attraction is the full force times \(x/\sqrt{x^2+4d^2}\). The moving charge's own image lies directly below it and exerts no lateral force. Vertical forces do no work at constant height. The work done is therefore

\[
U(r)=Kq^2\int_r^\infty\left[\frac1{x^2}-\frac{x}{(x^2+4d^2)^{3/2}}\right]dx .
\]

The two terms have antiderivatives \(-1/x\) and \(+1/\sqrt{x^2+4d^2}\). Both vanish at infinity, so

\[
U(r)=Kq^2\left[\frac1r-\frac1{\sqrt{r^2+4d^2}}\right].
\]

For \(r\gg2d\), expand the second term:

\[
\frac1{\sqrt{r^2+4d^2}}
=\frac1r\left(1+\frac{4d^2}{r^2}\right)^{-1/2}
=\frac1r\left(1-\frac{2d^2}{r^2}+\frac{6d^4}{r^4}-\cdots\right).
\]

The terms \(1/r\) cancel, leaving

\[
U(r)=\frac{2Kq^2d^2}{r^3}\left(1-\frac{3d^2}{r^2}+\cdots\right)
\approx\frac{2Kp^2}{r^3}.
\]

Thus \(A=2Kp^2\) in this model. The given strength corresponds to

\[
p=\sqrt{\frac{A}{2K}}=\sqrt{\frac{0.10}{2\times1.4400}}\ \text{e nm}
=0.186\ \text{e nm},
\]

or about 9 debye. This \(p\) is charge times height above the image plane. The charge and its image together have moment \(2p\), so a quoted dipole must be used with the definition that belongs to it.

### Effects left out for a pair

**Finite height.** Keep \(p\), and hence the far-field strength \(A\), fixed. If \(q=1\), then \(d=0.186\) nm. The full charge-image energy at \(r^*\) is \(0.960\,kT\), and the crossing moves from 1.570 to 1.548 nm. If \(q=0.7\), the same dipole needs \(d=0.266\) nm; the energy at \(r^*\) is \(0.921\,kT\), and the crossing is at 1.525 nm. The leading correction \(-3d^2/r^2\) explains the direction: a taller dipole of the same moment repels less strongly at this distance.

**Mutual depolarization.** Each dipole produces a field that reduces the other. Let \(p_0\) be the moment of an isolated adatom and \(\alpha\) its effective polarizability volume. With a quadratic cost for changing a moment, the energy is

\[
\frac{E}{K}=\frac{(p_1-p_0)^2+(p_2-p_0)^2}{2\alpha}+\frac{2p_1p_2}{r^3}.
\]

Setting the derivative with respect to \(p_1\) to zero gives

\[
\frac{p_1-p_0}{\alpha}+\frac{2p_2}{r^3}=0,
\]

and the other derivative gives the same equation with the labels exchanged. Write \(\lambda=2\alpha/r^3\). For \(\lambda<1\) the energy has one minimum, with \(p_1=p_2=p\), where

\[
p-p_0=-\lambda p,\qquad p=\frac{p_0}{1+\lambda}.
\]

Insert this into the energy, using \(2/r^3=\lambda/\alpha\):

\[
\frac{E}{K}=\frac{\lambda^2p^2}{\alpha}+\frac{\lambda p^2}{\alpha}
=\frac{\lambda(1+\lambda)p^2}{\alpha}
=\frac{2p_0^2}{r^3}\frac1{1+\lambda}.
\]

Since \(A=2Kp_0^2\), the pair energy becomes

\[
U(r)=\frac{A/r^3}{1+2\alpha/r^3}=\frac{A}{r^3+2\alpha}.
\]

The new crossing satisfies \(r^3=A/kT-2\alpha\). A rough value \(\alpha=0.03\) nm³ gives \(3.868-0.06=3.808\) nm³, hence \(r=1.562\) nm. The shift is about half a per cent.

**Interaction through the metal's electrons.** This can add a repulsion or an attraction. As an allowance, not a prediction for a particular surface, add a constant \(\pm3\) meV to \(U\) near the crossing. With an extra attraction of 3 meV, the condition is \(A/r^3=kT+0.003\) eV and the crossing moves inward to 1.513 nm. With an extra repulsion it moves outward to 1.636 nm. If this interaction is comparable with \(kT\), the inverse-cube law alone is not an adequate starting point.

### A few cases

In each row only the stated change is made; the other inputs keep their original values.

| Case | Separation where pair energy is \(kT\) (nm) |
|---|---:|
| Stated law, 300 K | 1.57 |
| \(A\) lower by 20% | 1.46 |
| \(A\) higher by 20% | 1.67 |
| 100 K | 2.26 |
| 200 K | 1.80 |
| 400 K | 1.43 |
| Finite height, \(q=1\) | 1.55 |
| Finite height, \(q=0.7\) | 1.53 |
| Depolarization, \(\alpha=0.03\) nm³ | 1.56 |
| Extra attraction, 3 meV | 1.51 |
| Extra repulsion, 3 meV | 1.64 |

### Comparison with a real surface

The parameters resemble a heavy alkali adatom, such as potassium, on a close-packed transition-metal face. A dipole of about 9 debye is a rough low-coverage size for that class of system, not a value for one named surface. The real charge is spread out and the metal is not a perfect conductor, so the point-charge height is an effective length. For the two charges considered, finite height lowers the crossing by about 1% and 3%. The assumed electron-mediated energy moves it by about 4% either way. A sensible reading for such a pair is therefore "roughly one and a half nanometres"; the third digit of 1.57 nm belongs to the stated law.

Adatoms also occupy discrete sites. On a triangular lattice with a rough spacing \(a=0.28\) nm, the allowed separations are

\[
r=a\sqrt{h^2+hk+k^2},
\]

with integer \(h\) and \(k\). The nearest values on either side of \(r^*\) are 1.559 nm, where \(U=1.021\,kT\), and 1.680 nm, where \(U=0.816\,kT\). No allowed separation equals \(r^*\) for this spacing, but one lies within 1% of it.

### (d) A layer of many adatoms

Now place adatoms in a regular triangular array with nearest-neighbour spacing \(L\), and first keep their dipoles fixed. The energy of one adatom with all the others is

\[
\frac{A}{L^3}\,S,\qquad
S=\sum_{(i,j)\ne(0,0)}\frac1{(i^2+ij+j^2)^{3/2}}=11.034 .
\]

The six nearest neighbours contribute 6 to \(S\); more distant adatoms supply the remaining 5.034. The long range of the repulsion is therefore important even though each distant pair contributes little.

Summing this energy over all adatoms would count every pair twice. The energy per adatom is half as large:

\[
u(L)=\frac{SA}{2L^3}.
\]

If \(L=r^*\), then \(A/L^3=kT\) and \(u=(11.034/2)kT=5.52\,kT\). Such an array has a coverage of \((a/r^*)^2=0.032\) adatoms per surface site, because the area per adatom grows as the square of the spacing. Even at about 3% coverage, the total repulsion is far from negligible.

Setting \(u(L)=kT\) gives another length:

\[
L=\left(\frac{SA}{2kT}\right)^{1/3}
=\left(\frac{11.034}{2}\right)^{1/3}r^*
=2.77\ \text{nm}.
\]

Neither 1.57 nm nor 2.77 nm is a melting criterion. Order depends on how much the energy rises when adatoms leave their array positions, and a large energy common to all positions does not resist such displacements.

Depolarization is also stronger in the layer. Let all moments equal \(p\). The energy per adatom, divided by \(K\), is

\[
\frac{(p-p_0)^2}{2\alpha}+\frac{Sp^2}{L^3}.
\]

Its minimum is at \(p=p_0/(1+2\alpha S/L^3)\). This is the pair result with \(\lambda\) replaced by \(S\lambda\), and the same substitution divides \(u\) by \(1+2\alpha S/L^3\). At \(L=r^*\), this divisor is \(1+0.06\times11.034/3.868=1.17\), so \(5.52\,kT\) falls to about \(4.7\,kT\). The correction is much larger than for a pair, but the conclusion stands.

The pair weight in part (b) needs a dilute surface. As a measure, require the energy of one adatom with all the others in an array to be small: \(SA/L^3\ll kT\). This means \(L\gg S^{1/3}r^*=3.5\) nm, or a coverage far below \((0.28/3.5)^2\approx0.6\%\). At higher coverage the surrounding adatoms must be included when the probability of a given separation is calculated.

The numerical output below lists the main values; the others follow from them by the arithmetic shown.

## Calculated quantities

```
Repulsion strength A: 0.10 eV nm^3
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Ratio A/kT: 3.868 nm^3
Crossing separation r*: 1.570 nm
Crossing separation r*: 15.70 angstrom
Pair energy at 1.6 nm: 0.02441 eV
Pair energy at 1.6 nm over kT: 0.944
U/kT at 1.0 nm: 3.868
U/kT at 2.0 nm: 0.484
U/kT at 3.0 nm: 0.143
Pair weight at r*, from bath counting: 0.368
Relative slope of r* with A: 0.333
Relative slope of r* with T: -0.333
r* with A times 0.8: 1.457 nm
r* with A times 1.2: 1.668 nm
r* at 100 K: 2.264 nm
r* at 200 K: 1.797 nm
r* at 400 K: 1.426 nm
Coulomb constant e^2/(4 pi eps0): 1.4400 eV nm
Dipole p inferred from A: 0.1863 e nm
Dipole p inferred from A: 8.95 debye
Height d for charge 1.0 e: 0.186 nm
Full energy at r* over kT, 1.0 e: 0.960
Crossing with finite height, 1.0 e: 1.548 nm
Height d for charge 0.7 e: 0.266 nm
Full energy at r* over kT, 0.7 e: 0.921
Crossing with finite height, 0.7 e: 1.525 nm
Polarizability volume (rough): 0.03 nm^3
Depolarized energy at r* over kT: 0.985
Crossing with depolarization: 1.562 nm
Assumed extra interaction: 3.0 meV
Crossing with extra -3 meV: 1.513 nm
Crossing with extra +3 meV: 1.636 nm
Site spacing (rough): 0.28 nm
Nearest site separation below r*: 1.559 nm
U/kT there: 1.021
Nearest site separation above r*: 1.680 nm
U/kT there: 0.816
Coverage with triangular spacing r*: 0.0318 monolayer
Triangular-array sum S: 11.034
Array energy per adatom at spacing r* over kT: 5.52
Spacing where array energy per adatom is kT: 2.77 nm
```
